# Why hexachloroplumbate(IV) is yellow: relativity and bond length weighed: verification in Python

```python
# Result under test: relativity lowers the empty 6s-based a1g orbital of PbCl6(2-)
# and thereby its ligand-to-metal charge-transfer (LMCT) energy, much more than
# it does for the 5s-based a1g orbital of SnCl6(2-).
# Symbols: lam = ns energy (Schroedinger) - ns energy (Dirac) in the ion M(2+);
# W = exp(-alpha r^2) acting on s waves at the metal; amp = its amplitude
# that raises ns by lam in M(2+); share = first-order shift of a1g by W in the
# complex, divided by the first-order shift of ns by W in M(2+).
# Internal units are atomic units; printed energies are in eV, lengths in pm.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import BSpline
from scipy.linalg import eigh, block_diag
from pyscf import gto, dft, scf, lib
from pyscf.dft import libxc

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
PM = const.physical_constants["Bohr radius"][0] * 1e12
C_LIGHT = 1.0 / const.fine_structure

# ---------- all-electron radial Dirac and Schroedinger ions ----------
log_r = np.linspace(np.log(1e-5), np.log(20.0), 1800)
dx = log_r[1] - log_r[0]
r = np.exp(log_r)
weight = r * dx
weight[[0, -1]] *= 0.5

# splines in ln r: wide steps close to the nucleus, narrow steps where nodes lie
DEGREE = 6
breaks = np.concatenate([np.linspace(log_r[0], np.log(2e-3), 10)[:-1],
                         np.linspace(np.log(2e-3), log_r[-1], 41)])
knots = np.concatenate([[breaks[0]] * DEGREE, breaks, [breaks[-1]] * DEGREE])
splines = BSpline(knots, np.eye(len(knots) - DEGREE - 1), DEGREE)
SPLINE, SLOPE = splines(log_r).T, splines.derivative()(log_r).T
FIRST_SPLINE = (0, 2, 7, 9)   # higher l waves vanish close to the nucleus


def radial_basis(kappa):
    l = kappa if kappa > 0 else -kappa - 1
    b, db = SPLINE[FIRST_SPLINE[l]:-1], SLOPE[FIRST_SPLINE[l]:-1]
    g = r**(l + 1) * b
    dg = r**l * ((l + 1 + kappa) * b + db)
    norm = 1 / np.sqrt((g**2 * weight).sum(axis=1))[:, None]
    g, dg = g * norm, dg * norm
    return g, dg, (g * weight) @ g.T, (dg * weight) @ dg.T


RADIAL = {k: radial_basis(k) for k in (-1, 1, -2, 2, -3, 3, -4)}


def radial_states(kappa, potential, relativistic, count):
    """Lowest electron states: energies and radial densities."""
    g, dg, overlap, kin = RADIAL[kappa]
    n = len(g)
    v_large = (g * (weight * potential)) @ g.T
    if not relativistic:
        e, x = eigh(v_large + kin / 2, overlap)
        return e[:count], (x[:, :count].T @ g)**2
    v_small = (dg * (weight * potential)) @ dg.T / (4 * C_LIGHT**2)
    h = np.block([[v_large, kin / 2], [kin / 2, v_small - kin / 2]])
    e, x = eigh(h, block_diag(overlap, kin / (4 * C_LIGHT**2)))
    x = x[:, n:n + count]
    large, small = x[:n].T @ g, x[n:].T @ dg / (2 * C_LIGHT)
    return e[n:n + count], large**2 + small**2


def radial_ion(z, shells, valence_n, relativistic):
    """Self-consistent LDA ion; returns energy and mean radius of the ns state."""
    charge = z - sum(2 * (2 * l + 1) * m for l, m in enumerate(shells))
    q = charge + 1
    screen = 1 / (1 + 0.62 * r * z**(1 / 3))**2
    v = -(q + (z - q) * screen) / r
    channels = []
    for l, m in enumerate(shells):
        if m and relativistic:
            channels.append((-l - 1, 2 * (l + 1), m))
            if l:
                channels.append((l, 2 * l, m))
        elif m:
            channels.append((-l - 1, 2 * (2 * l + 1), m))
    inputs, errors = [], []
    for cycle in range(160):
        n_r = np.zeros_like(r)
        for kappa, degeneracy, m in channels:
            n_r += degeneracy * radial_states(kappa, v, relativistic, m)[1].sum(axis=0)
        inside = cumulative_trapezoid(n_r * r, dx=dx, initial=0)
        outside = cumulative_trapezoid(n_r, dx=dx, initial=0)
        rho = n_r / (4 * np.pi * r**2)
        vxc = np.ravel(libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[1][0])
        v_new = (inside - z) / r + outside[-1] - outside + vxc
        error = r * (v_new - v)
        change = np.max(np.abs(error))
        if change < 1e-4:
            break
        # Anderson mixing of r*v after a few plain steps
        mixed = r * v + 0.35 * error
        if cycle > 2:
            inputs, errors = (inputs + [r * v])[-5:], (errors + [error])[-5:]
        if len(errors) > 1:
            d_in, d_err = np.diff(inputs, axis=0).T, np.diff(errors, axis=0).T
            coef = np.linalg.lstsq(d_err, error, rcond=None)[0]
            mixed = mixed - (d_in + 0.35 * d_err) @ coef
        v = mixed / r
    assert change < 1e-4
    e, dens = radial_states(-1, v, relativistic, valence_n)
    return e[-1], (dens[-1] * r * weight).sum()


# Solver against the closed Dirac-Coulomb and Bohr levels, 6s at Z = 82
gamma = np.sqrt(1 - (82 / C_LIGHT)**2)
e_dirac = C_LIGHT**2 * (1 / np.sqrt(1 + (82 / C_LIGHT / (5 + gamma))**2) - 1)
e_bohr = -82**2 / 72
num_dirac = radial_states(-1, -82 / r, True, 6)[0][-1]
num_bohr = radial_states(-1, -82 / r, False, 6)[0][-1]
print(f"One-electron 6s, Z = 82, Dirac, solver / closed: "
      f"{num_dirac*EV:.2f} / {e_dirac*EV:.2f} eV")
print(f"One-electron 6s, Z = 82, Schroedinger, solver / closed: "
      f"{num_bohr*EV:.2f} / {e_bohr*EV:.2f} eV")
assert abs(num_dirac - e_dirac) < 5e-3 * abs(e_dirac - e_bohr)
assert abs(num_bohr - e_bohr) < 5e-3 * abs(e_dirac - e_bohr)


# ---------- short-range s-wave operator at the metal (origin) ----------
def core_s_operator(mol, alpha=3.0):
    x, wx = np.polynomial.legendre.leggauss(40)
    r_max = 5 / np.sqrt(alpha)
    rad = 0.5 * r_max * (x + 1)
    w_rad = 0.5 * r_max * wx * rad**2 * np.exp(-alpha * rad**2) * 4 * np.pi
    ct, wt = np.polynomial.legendre.leggauss(12)
    phi = 2 * np.pi * np.arange(16) / 16
    st = np.sqrt(1 - ct**2)
    unit = np.stack([np.outer(st, np.cos(phi)), np.outer(st, np.sin(phi)),
                     np.outer(ct, np.ones(16))], axis=-1).reshape(-1, 3)
    w_ang = np.repeat(wt / 32, 16)
    points = (rad[:, None, None] * unit).reshape(-1, 3)
    ao = mol.eval_gto("GTOval_sph", points).reshape(40, len(unit), -1)
    mean = np.einsum("rdn,d->rn", ao, w_ang)
    return (mean.T * w_rad) @ mean


def metal_basis(metal):
    return [b for b in gto.basis.load("def2-tzvp", metal) if b[0] < 3]


class PseudoIon:
    """Ion with relativistic pseudopotential; ns is orbital number 9 from zero."""
    def __init__(self, metal, charge):
        self.mol = gto.M(atom=[[metal, (0, 0, 0)]], basis={metal: metal_basis(metal)},
                         ecp={metal: "def2-tzvp"}, charge=charge, verbose=0)
        self.mf = dft.RKS(self.mol)
        self.mf.xc = "lda,vwn"
        self.mf.grids.atom_grid = (60, 50)
        self.mf.grids.prune = None
        self.h0 = scf.hf.get_hcore(self.mol)
        self.w = core_s_operator(self.mol)
        self.dm = None

    def level(self, strength):
        h = self.h0 + strength * self.w
        self.mf.get_hcore = lambda *args: h
        self.mf.kernel(dm0=self.dm)
        assert self.mf.converged
        self.dm = np.asarray(self.mf.make_rdm1())
        return self.mf.mo_energy[9]


def frozen_shift(mol, orbitals, energies, extra, index):
    s = mol.intor("int1e_ovlp")
    sc = s @ orbitals
    return eigh((sc * energies) @ sc.T + extra, s)[0][index] - energies[index]


# ---------- complexes and their charge-transfer states ----------
class Complex:
    """MCl6(2-) in PBE0; integrals use the three mirror planes of the octahedron."""
    def __init__(self, metal, d):
        sites = [(d, 0, 0), (-d, 0, 0), (0, d, 0), (0, -d, 0), (0, 0, d), (0, 0, -d)]
        mol = self.mol = gto.M(
            atom=[[metal, (0, 0, 0)]] + [["Cl", p] for p in sites],
            basis={metal: metal_basis(metal), "Cl": "6-31g"},
            ecp={metal: "def2-tzvp"}, charge=-2, unit="Angstrom", verbose=0)
        mf = dft.RKS(mol)
        mf.xc = "pbe0"
        mf = self.mf = mf.density_fit(auxbasis="def2-universal-jkfit")
        mf.grids.atom_grid = (30, 110)
        mf.conv_tol = 1e-6
        self.h0 = scf.hf.get_hcore(mol)

        # mirrors are signed permutations; their weighted sum labels the symmetry
        n = mol.nao
        start = mol.aoslice_by_atom()[:, 2]
        labels = mol.ao_labels(fmt=None)
        mirrors = np.zeros((n, n))
        for k, axis in enumerate("xyz"):
            swap = {2 * k + 1: 2 * k + 2, 2 * k + 2: 2 * k + 1}
            for i, label in enumerate(labels):
                atom, part = label[0], label[3]
                j = i - start[atom] + start[swap.get(atom, atom)]
                odd = axis in part and "2" not in part
                mirrors[j, i] += 2**k * (-1 if odd else 1)
        value, self.t = np.linalg.eigh(mirrors)
        value = np.rint(value).astype(int)
        self.mask = value[:, None] == value[None, :]
        self.blocks = [np.flatnonzero(value == u) for u in np.unique(value)]
        for matrix in (self.h0, mol.intor("int1e_ovlp")):
            assert np.abs(self.symmetric(matrix) - matrix).max() < 1e-6

        # fitted two-electron integrals, sorted into symmetry blocks
        mf.with_df.build()
        self.fit = np.vstack([np.array(b) for b in mf.with_df.loop()])
        full = lib.unpack_tril(self.fit)
        full = (full.reshape(-1, n) @ self.t).reshape(-1, n, n).transpose(0, 2, 1)
        full = (full.reshape(-1, n) @ self.t).reshape(-1, n, n)
        self.pairs = [[np.ascontiguousarray(full[:, p][:, :, q].transpose(1, 0, 2))
                       for q in self.blocks] for p in self.blocks]

        # one octant of the grid, each point weighted by its number of images
        mf.grids.build(with_non0tab=True)
        xyz, w = mf.grids.coords, mf.grids.weights
        keep = np.all(xyz > -1e-8, axis=1) & (w != 0)
        self.weights = w[keep] * 2.0**(np.abs(xyz[keep]) > 1e-8).sum(axis=1)
        self.ao = mol.eval_gto("GTOval_sph_deriv1", xyz[keep])
        mf.get_veff = self.veff

    def symmetric(self, matrix):
        return self.t @ ((self.t.T @ matrix @ self.t) * self.mask) @ self.t.T

    def coulomb_exchange(self, dm):
        packed = lib.pack_tril(dm + dm.T - np.diag(np.diag(dm)))
        vj = lib.unpack_tril((self.fit @ packed) @ self.fit)
        d, k = self.t.T @ dm @ self.t, np.zeros_like(dm)
        for p, row in zip(self.blocks, self.pairs):
            for q, b in zip(self.blocks, row):
                bd = b @ d[np.ix_(q, q)]
                k[np.ix_(p, p)] += bd.reshape(len(p), -1) @ b.reshape(len(p), -1).T
        return vj, self.t @ k @ self.t.T

    def veff(self, mol=None, dm=None, *args, **kwargs):
        dm = np.asarray(dm)
        vj, vk = self.coulomb_exchange(dm)
        ao, w = self.ao, self.weights
        half = ao[0] @ dm
        rho = np.array([(half * a).sum(axis=1) for a in ao])
        rho[1:] *= 2
        exc, vxc = libxc.eval_xc("pbe0", rho, spin=0, deriv=1)[:2]
        factor = np.vstack([0.5 * w * np.ravel(vxc[0]),
                            2 * w * np.ravel(vxc[1]) * rho[1:]])
        v = ao[0].T @ sum(f[:, None] * a for f, a in zip(factor, ao))
        v = self.symmetric(v + v.T) + vj - 0.125 * vk
        e_xc = (w * rho[0] * np.ravel(exc)).sum() - 0.0625 * (dm * vk).sum()
        return lib.tag_array(v, ecoul=0.5 * (dm * vj).sum(), exc=e_xc, vj=vj, vk=vk)

    def charge_transfer(self, hcore, dm=None):
        mol, mf = self.mol, self.mf
        mf.get_hcore = lambda *args: hcore
        mf.kernel(dm0=dm)
        assert mf.converged
        c, e, nocc = mf.mo_coeff, mf.mo_energy, mol.nelectron // 2
        occ, acc = c[:, :nocc], c[:, nocc]
        # one sign and size at eight cube corners: the acceptor is a1g
        corners = np.array([(i, j, k) for i in (-1, 1) for j in (-1, 1) for k in (-1, 1)])
        values = mol.eval_gto("GTOval_sph", corners * 1.7) @ acc
        assert np.ptp(values) < 0.02 * abs(values.mean())
        vj, vk = self.coulomb_exchange(np.outer(acc, acc))
        ao = self.ao[0]
        rho = 2 * ((ao @ occ)**2).sum(axis=1)
        assert abs(self.weights @ rho - mol.nelectron) < 0.1
        keep = rho > 1e-8
        kernel = np.ravel(libxc.eval_xc("0.75*lda,vwn", rho[keep], spin=0, deriv=2)[2][0])
        wk = self.weights[keep] * kernel * (ao[keep] @ acc)**2
        f_ao = self.symmetric((ao[keep].T * wk) @ ao[keep])
        a_mat = np.diag(e[nocc] - e[:nocc])
        a_mat = a_mat + occ.T @ (2 * f_ao + 2 * vk - 0.25 * vj) @ occ
        omega, x = np.linalg.eigh(a_mat)
        dip = np.einsum("xpi,p->xi", mol.intor("int1e_r") @ occ, acc)
        strength = 2 / 3 * omega * 2 * ((dip @ x)**2).sum(axis=0)
        first = int(np.argmax(strength > 1e-3))
        assert strength[first] > 1e-3
        group = np.abs(omega - omega[first]) < 0.002
        return dict(onset=omega[0], allowed=omega[first], f=strength[group].sum(),
                    a1g=e[nocc], ligand=e[nocc - 1], c=c, e=e, nocc=nocc,
                    x=x[:, first], dm=np.asarray(mf.make_rdm1()))


def nanometre(energy):
    return const.h * const.c / (energy * EV * const.e) * 1e9


COMMON, LONG = 2.4, 2.5
print(f"Common M-Cl length: {COMMON*100:.0f} pm; longer Pb-Cl length: {LONG*100:.0f} pm")
ions = {"Sn": (50, (5, 3, 2, 0), 5), "Pb": (82, (6, 4, 3, 1), 6)}
rel, nonrel, lam_of = {}, {}, {}
for metal, (z, shells, n_val) in ions.items():
    ed, rd = radial_ion(z, shells, n_val, True)
    es, rs = radial_ion(z, shells, n_val, False)
    lam = lam_of[metal] = es - ed
    print(f"{metal}(2+) {n_val}s energy, Dirac: {ed*EV:.2f} eV")
    print(f"{metal}(2+) {n_val}s energy, Schroedinger: {es*EV:.2f} eV")
    print(f"{metal}(2+) {n_val}s relativistic lowering lambda: {lam*EV:.2f} eV")
    print(f"{metal}(2+) {n_val}s mean radius, Dirac / Schroedinger: "
          f"{rd*PM:.1f} / {rs*PM:.1f} pm")
    assert lam > 0 and rd < rs
    ion = PseudoIon(metal, 2)
    base = ion.level(0.0)
    print(f"{metal}(2+) {n_val}s energy, pseudopotential: {base*EV:.2f} eV")
    assert abs(base - ed) * EV < 0.5
    ion_c, ion_e = ion.mf.mo_coeff, ion.mf.mo_energy
    ns = ion_c[:, 9]
    # amplitude that lifts ns by lam: first-order guess, then the secant method
    old, f_old, amp = 0.0, -lam, lam / (ns @ ion.w @ ns)
    for _ in range(12):
        f_new = ion.level(amp) - base - lam
        if abs(f_new) < 1e-5:
            break
        step = f_new * (amp - old) / (f_new - f_old)
        old, f_old, amp = amp, f_new, amp - step
    print(f"{metal} amplitude A of W (alpha = 3 per bohr^2): {amp*EV:.1f} eV")
    assert abs(f_new) < 1e-4
    if metal == "Pb":
        # transfer to an ion that was not used to fix the amplitude
        empty = (5, 4, 3, 1)
        lam4 = radial_ion(z, empty, 6, False)[0] - radial_ion(z, empty, 6, True)[0]
        ion4 = PseudoIon(metal, 4)
        base4 = ion4.level(0.0)
        pseudo4 = ion4.level(amp) - base4
        print(f"Pb(4+) empty 6s lowering, all-electron: {lam4*EV:.2f} eV")
        print(f"Pb(4+) empty 6s lowering, from W: {pseudo4*EV:.2f} eV")
        assert abs(pseudo4 - lam4) < 0.25 * lam4

    system = Complex(metal, COMMON)
    mol, mf = system.mol, system.mf
    a = rel[metal] = system.charge_transfer(system.h0)
    w = core_s_operator(mol)
    acc = a["c"][:, a["nocc"]]
    share = (acc @ w @ acc) / (ns @ ion.w @ ns)
    share_short = (acc @ core_s_operator(mol, 8.0) @ acc) / (
        ns @ core_s_operator(ion.mol, 8.0) @ ns)
    ratio = (frozen_shift(mol, a["c"], a["e"], amp * w, a["nocc"])
             / frozen_shift(ion.mol, ion_c, ion_e, amp * ion.w, 9))
    print(f"{metal} share eta, alpha = 3 / alpha = 8: {share:.3f} / {share_short:.3f}")
    print(f"{metal} ratio of finite frozen-field shifts: {ratio:.3f}")
    print(f"{metal} estimate eta*lambda: {share*lam*EV:.2f} eV")
    assert abs(share_short / share - 1) < 0.2
    assert abs(ratio / share - 1) < 0.35
    if metal == "Pb":
        # symmetry-reduced potential against the standard full-grid routine
        standard = np.asarray(type(mf).get_veff(mf, mol, a["dm"]))
        assert np.abs(standard - np.asarray(system.veff(mol, a["dm"]))).max() < 1e-4
        # expectation value for the same excitation vector with the full PBE0 kernel
        occ, vir = a["c"][:, :a["nocc"]], a["c"][:, a["nocc"]:]
        response = mf.gen_response(hermi=0)
        v1 = response(np.array([2 * np.outer(occ @ a["x"], acc)]))[0]
        v_ov = occ.T @ v1 @ vir
        gaps = a["e"][a["nocc"]:][None, :] - a["e"][:a["nocc"]][:, None]
        full = a["x"]**2 @ gaps[:, 0] + a["x"] @ v_ov[:, 0]
        others = -(v_ov[:, 1:]**2 / (gaps[:, 1:] - a["allowed"])).sum()
        print(f"Pb allowed LMCT, full PBE0 kernel: {full*EV:.3f} eV")
        print(f"Pb estimated effect of other empty orbitals: {others*EV:.2f} eV")
        assert abs(full - a["allowed"]) * EV < 0.15
        assert abs(others) < 0.2 * a["allowed"]
    nonrel[metal] = system.charge_transfer(system.h0 + amp * w, a["dm"])

rise = {}
for metal in ions:
    a, b = rel[metal], nonrel[metal]
    rise[metal] = b["allowed"] - a["allowed"]
    up, ligand = b["a1g"] - a["a1g"], b["ligand"] - a["ligand"]
    print(f"{metal} a1g rise without s relativity: {up*EV:.2f} eV")
    print(f"{metal} highest Cl level rise without s relativity: {ligand*EV:.2f} eV")
    print(f"{metal} orbital gap, relativistic: {(a['a1g']-a['ligand'])*EV:.2f} eV")
    print(f"{metal} lowest LMCT, with / without: "
          f"{a['onset']*EV:.2f} / {b['onset']*EV:.2f} eV")
    print(f"{metal} allowed LMCT, with / without: "
          f"{a['allowed']*EV:.2f} / {b['allowed']*EV:.2f} eV")
    print(f"{metal} oscillator strength of allowed LMCT: {a['f']:.3f}")
    assert up > 0 and abs(ligand) < 0.5 * up

system = Complex("Pb", LONG)
long_pb = system.charge_transfer(system.h0, rel["Pb"]["dm"])
difference = rel["Sn"]["allowed"] - rel["Pb"]["allowed"]
without = nonrel["Sn"]["allowed"] - nonrel["Pb"]["allowed"]
bond_effect = rel["Pb"]["allowed"] - long_pb["allowed"]
part = (difference - without) / difference
print(f"Sn minus Pb allowed LMCT, common length: {difference*EV:.2f} eV")
print(f"Same difference without s relativity: {without*EV:.2f} eV")
print(f"Relativistic part of the difference: {part*100:.0f} percent")
print(f"Further lowering by the longer Pb-Cl bond: {bond_effect*EV:.2f} eV")
print(f"Pb at longer bond, lowest LMCT: {long_pb['onset']*EV:.2f} eV"
      f" = {nanometre(long_pb['onset']):.0f} nm")
print(f"Pb at longer bond, allowed LMCT: {long_pb['allowed']*EV:.2f} eV"
      f" = {nanometre(long_pb['allowed']):.0f} nm")
print(f"Sn lowest LMCT wavelength: {nanometre(rel['Sn']['onset']):.0f} nm")
print(f"Sn allowed LMCT wavelength: {nanometre(rel['Sn']['allowed']):.0f} nm")

assert lam_of["Pb"] > 2 * lam_of["Sn"]
assert difference > 0 and rise["Pb"] > 2 * rise["Sn"] > 0
assert part > 0.5
assert bond_effect > 0
assert nanometre(rel["Sn"]["onset"]) < 400
print("verified")
```

Output:

```
One-electron 6s, Z = 82, Dirac, solver / closed: -2696.86 / -2696.89 eV
One-electron 6s, Z = 82, Schroedinger, solver / closed: -2541.23 / -2541.24 eV
Common M-Cl length: 240 pm; longer Pb-Cl length: 250 pm
Sn(2+) 5s energy, Dirac: -26.53 eV
Sn(2+) 5s energy, Schroedinger: -25.47 eV
Sn(2+) 5s relativistic lowering lambda: 1.05 eV
Sn(2+) 5s mean radius, Dirac / Schroedinger: 116.7 / 120.8 pm
Sn(2+) 5s energy, pseudopotential: -26.63 eV
Sn amplitude A of W (alpha = 3 per bohr^2): 75.5 eV
Sn share eta, alpha = 3 / alpha = 8: 0.603 / 0.607
Sn ratio of finite frozen-field shifts: 0.620
Sn estimate eta*lambda: 0.64 eV
Pb(2+) 6s energy, Dirac: -27.86 eV
Pb(2+) 6s energy, Schroedinger: -24.42 eV
Pb(2+) 6s relativistic lowering lambda: 3.44 eV
Pb(2+) 6s mean radius, Dirac / Schroedinger: 114.8 / 127.6 pm
Pb(2+) 6s energy, pseudopotential: -27.84 eV
Pb amplitude A of W (alpha = 3 per bohr^2): 291.8 eV
Pb(4+) empty 6s lowering, all-electron: 5.60 eV
Pb(4+) empty 6s lowering, from W: 5.53 eV
Pb share eta, alpha = 3 / alpha = 8: 0.545 / 0.549
Pb ratio of finite frozen-field shifts: 0.611
Pb estimate eta*lambda: 1.88 eV
Pb allowed LMCT, full PBE0 kernel: 4.760 eV
Pb estimated effect of other empty orbitals: -0.10 eV
Sn a1g rise without s relativity: 0.77 eV
Sn highest Cl level rise without s relativity: -0.01 eV
Sn orbital gap, relativistic: 5.86 eV
Sn lowest LMCT, with / without: 4.63 / 5.41 eV
Sn allowed LMCT, with / without: 5.44 / 6.21 eV
Sn oscillator strength of allowed LMCT: 0.349
Pb a1g rise without s relativity: 2.44 eV
Pb highest Cl level rise without s relativity: -0.04 eV
Pb orbital gap, relativistic: 5.15 eV
Pb lowest LMCT, with / without: 3.92 / 6.40 eV
Pb allowed LMCT, with / without: 4.77 / 7.22 eV
Pb oscillator strength of allowed LMCT: 0.290
Sn minus Pb allowed LMCT, common length: 0.67 eV
Same difference without s relativity: -1.01 eV
Relativistic part of the difference: 251 percent
Further lowering by the longer Pb-Cl bond: 1.01 eV
Pb at longer bond, lowest LMCT: 3.04 eV = 408 nm
Pb at longer bond, allowed LMCT: 3.75 eV = 330 nm
Sn lowest LMCT wavelength: 268 nm
Sn allowed LMCT wavelength: 228 nm
verified
```
